# Partial-wave expansion rates: test program

```python
# Kutzelnigg-Morgan rates of second-order pair energies (Hartree atomic units).
# H0 = h(1)+h(2), h = -1/2 Lap - 1/r; Phi eigenfunction; g = 1/r12.
# E_l = -<g Phi|P_l (H0-E0)^-1 P_l|g Phi>, P_l: configurations with max(l1,l2)=l.
# R=(r1+r2)/2 along z, r=r1-r2=(x,y,z), H_m = lowest Taylor term of Phi in r.
# Claim: E_l -> -C lam^-(2m+4), lam=(l1+l2+1)/2 (= l+1/2 when l1=l2), cusp c_m=1/(2m+2),
#  m=0: C=int d3R R^3 (3pi/2)|H|^2
#  m=1: H=a.r, C=int d3R R^5 [(35pi/16)|a_perp|^2+(5pi/8)|a_par|^2]
#  m=2: H=2z(bx x+by y)+al(x^2-y^2)+2be xy,
#       C=int d3R R^7 [(21pi/2)|b|^2+(231pi/8)(|al|^2+|be|^2)]
# E_l is computed independently by diagonalization on a logarithmic sinc grid.
# The band limit of the grid makes |E_l| of 1s2 too small by about 1e-5 (relative),
# so not all printed digits of these increments are converged.
import numpy as np, sympy as sp
from math import factorial, pi
from scipy.linalg import eigh, toeplitz
from scipy.integrate import quad, dblquad
from scipy.special import eval_legendre, j0, zeta
from scipy.constants import physical_constants as pc
from sympy.physics.wigner import wigner_3j, wigner_6j, clebsch_gordan

CM = pc['hartree-inverse meter relationship'][0] / 100
x, y, z, t = sp.symbols('x y z t', real=True)
R, lam = sp.symbols('R lam', positive=True)
Q = sp.Rational
K = dict(s=3*sp.pi/2, perp=35*sp.pi/16, par=5*sp.pi/8, b=21*sp.pi/2, ab=231*sp.pi/8)

# cusp commutator and Hobson formula on harmonic polynomials
rr = sp.sqrt(x*x + y*y + z*z)
lap = lambda f: sum(sp.diff(f, v, 2) for v in (x, y, z))
for m, H in ((0, sp.Integer(1)), (1, x + 2*z), (2, x*z + 3*x*y + x*x - y*y)):
    assert sp.simplify(lap(rr*H)/(2*m + 2) - H/rr) == 0
    D = 0
    for (i, j, k), c in sp.Poly(H, x, y, z).terms():
        f = 1/rr**2
        for v, n in ((x, i), (y, j), (z, k)):
            for _ in range(n):
                f = sp.diff(f, v)
        D += c*f
    assert sp.simplify(D - (-2)**m*factorial(m)*H/rr**(2*m + 2)) == 0
print("cusp coefficients c_0, c_1, c_2 =", [Q(1, 2*m + 2) for m in range(3)])

# Legendre coefficients of 1/r12 and r12 by quadrature
r1, r2, k = 1.3, 0.8, 5
s, X, ka = np.sqrt(r1*r2), abs(np.log(r1/r2)), k + 0.5
for pw, val in ((-1, np.exp(-ka*X)/s),
                (1, s*(np.exp(-(ka+1)*X)/(2*ka+2) - np.exp(-(ka-1)*X)/(2*ka-2)))):
    num = ka*quad(lambda u: (r1*r1 + r2*r2 - 2*r1*r2*u)**(pw/2)*eval_legendre(k, u),
                  -1, 1, epsabs=1e-13)[0]
    assert abs(num/val - 1) < 1e-8

# P_l(cos th) - J0(lam th) falls as lam^-2 at fixed lam*th
er = [eval_legendre(l, np.cos(3/(l + .5))) - j0(3.0) for l in (20, 40)]
assert abs(er[0]/er[1]/(40.5/20.5)**2 - 1) < 0.02
print("lam^2[P_l-J0] at lam*theta=3, l=20, 40: %.4f %.4f" % (er[0]*20.5**2, er[1]*40.5**2))

# the five constants by quadrature of the momentum integral
for key, m, f in (('s', 0, lambda p, q: 1.0), ('perp', 1, lambda p, q: np.cos(p)),
                  ('par', 1, lambda p, q: q), ('b', 2, lambda p, q: 2*q*np.cos(p)),
                  ('ab', 2, lambda p, q: np.cos(2*p))):
    I = dblquad(lambda a, p: f(p, np.tan(a))**2*np.cos(a)**(4*m + 4), 0, 2*pi, -pi/2, pi/2)[0]
    val = I*(4*pi*2**m*factorial(m))**2/(2*pi)**3
    assert abs(val/float(K[key]) - 1) < 1e-7
print("constants/pi (s, perp, par, b, ab):", [K[q]/sp.pi for q in K])

# exact moments in x=ln(r1/r2); kernels as lists of (coefficient, decay rate)
gk = lambda a, w: [(w, a)]
rk = lambda a, w: [(w/(2*a + 2), a + 1), (-w/(2*a - 2), a - 1)]
dif = lambda F: F(lam - 1, 1/(2*lam - 2)) + F(lam + 1, -1/(2*lam + 2))
mom = lambda A, B, n: sum(2*factorial(2*n)*c*d/(a + b)**(2*n + 1) for c, a in A for d, b in B)
nP = (lam**2 - Q(1, 4))/lam
lims = []
for ex, p, c, target in (
        (mom(gk(lam, 1), rk(lam, 1), 0)/(2*lam), 4, Q(1, 2), K['s']/(4*sp.pi)),
        (mom(gk(lam, 1), rk(lam, 1), 1)/(2*lam), 6, Q(1, 4), K['par']/(4*sp.pi)),
        (nP*mom(dif(gk), dif(rk), 0), 6, Q(1, 4), K['perp']/sp.pi),
        (nP*mom(dif(gk), dif(rk), 1), 8, Q(1, 6), K['b']/(4*sp.pi))):
    e = sp.cancel(sp.together(ex*lam**p))
    assert sp.cancel(sp.together(e - e.subs(lam, -lam))) == 0
    nu, de = [sp.Poly(q, lam) for q in sp.fraction(e)]
    assert nu.degree() == de.degree()
    lims.append(nu.LC()/de.LC())
    assert -c*lims[-1] == target
print("moment limits (S x^0, S x^2, Pe x^0, Pe x^2):", lims)

# hydrogenic orbitals and Taylor expansion of Phi about r1=r2
def radpoly(n, l):
    N = sp.sqrt(Q(2, n)**3*factorial(n - l - 1)/(2*n*factorial(n + l)))
    return sp.expand(N*Q(2, n)**l*sp.assoc_laguerre(n - l - 1, 2*l + 1, 2*R/n))
def radint(e, a):
    return sp.expand(sum(c*factorial(j)/a**(j + 1) for (j,), c in sp.Poly(sp.expand(e), R).terms()))
def solid(l, m, a, b, c):
    w, sg = a + sp.I*sp.sign(m)*b, -sp.sign(m)
    return {(0, 0): 1/sp.sqrt(4*sp.pi), (1, 0): sp.sqrt(3/(4*sp.pi))*c,
            (1, 1): sg*sp.sqrt(3/(8*sp.pi))*w,
            (2, 0): sp.sqrt(5/(16*sp.pi))*(2*c*c - a*a - b*b),
            (2, 1): sg*sp.sqrt(15/(8*sp.pi))*c*w,
            (2, 2): sp.sqrt(15/(32*sp.pi))*w*w}[(l, abs(m))]
def orb(nl, m, sg):
    n, l = nl
    p0 = radpoly(n, l); p1 = sp.diff(p0, R) - p0/n; p2 = sp.diff(p1, R) - p1/n
    rad = p0 + p1*(sg*t*z/2 + t*t*(x*x + y*y)/(8*R)) + p2*t*t*z*z/8
    return rad*solid(l, m, sg*t*x/2, sg*t*y/2, R + sg*t*z/2)
def taylor(a, b, L, M, eta):
    F = 0
    for m1 in range(-a[1], a[1] + 1):
        m2 = M - m1
        if abs(m2) <= b[1]:
            cg = clebsch_gordan(a[1], b[1], L, m1, m2, M)
            F += cg*orb(a, m1, 1)*orb(b, m2, -1)
            if a != b:
                F += eta*cg*orb(a, m1, -1)*orb(b, m2, 1)
    F = sp.expand(F/(sp.sqrt(2) if a != b else 1))
    return [sp.expand(F.coeff(t, j)) for j in range(3)]
ab2 = lambda c: sp.expand(c*sp.conjugate(c))
def weight(a, b, L, eta, m):
    W = W2 = 0
    for M in range(-L, L + 1):
        T = taylor(a, b, L, M, eta)
        assert all(sp.simplify(T[j]) == 0 for j in range(m))
        c = sp.Poly(T[m], x, y, z).coeff_monomial
        if m == 0:
            W += K['s']*ab2(T[0])
        elif m == 1:
            W += K['perp']*(ab2(c(x)) + ab2(c(y))) + K['par']*ab2(c(z))
        else:
            assert sp.simplify(c(z*z)) == 0 and sp.simplify(c(x*x) + c(y*y)) == 0
            W += K['b']*(ab2(c(x*z)) + ab2(c(y*z)))/4
            W2 += K['ab']*(ab2(c(x*x)) + ab2(c(x*y))/4)
    f = 4*sp.pi*R**(2*m + 5)/(2*L + 1)
    return sp.expand(f*(W + W2)), sp.expand(f*W2)
for n, l in ((1, 0), (2, 0), (2, 1), (3, 1), (3, 2)):
    assert radint(radpoly(n, l)**2*R**(2*l + 2), Q(2, n)) == 1
assert sp.simplify(taylor((2, 1), (3, 1), 2, 0, 1)[0]) != 0   # natural 2p3p 1D does not vanish

# brute-force increments
def red(l, k, lp):
    return (-1)**l*np.sqrt((2*l + 1)*(2*lp + 1))*float(wigner_3j(l, k, lp, 0, 0, 0))
def ang(l1, l2, la, lb, L, k):
    a = red(l1, k, la)*red(l2, k, lb)
    return 0.0 if a == 0 else (-1)**(la + l2 + L)*float(wigner_6j(L, l2, l1, k, la, lb))*a
am, ap = ang(9, 9, 1, 1, 1, 8), ang(9, 9, 1, 1, 1, 10)
assert abs(abs(am) - np.sqrt((180/19)/(4/3))/17) < 1e-12 and abs(ap/am + 17/21) < 1e-12
def kern(kap, h, N):   # band-limited exp(-kap|x|)
    q = 2*pi*np.fft.fftfreq(8192, h)
    return toeplitz(np.fft.ifft(2*kap/(q*q + kap*kap)).real[:N]/h)
def ham(l, r, h):
    n = np.arange(1, len(r))
    T = toeplitz(np.r_[pi*pi/3, 2*(-1.0)**n/n**2]/h**2) + (l + .5)**2*np.eye(len(r))
    return eigh(0.5*T/np.outer(r, r) - np.diag(1/r))
def Pf(nl, r):
    return sp.lambdify(R, radpoly(*nl))(r)*r**(nl[1] + 1)*np.exp(-r/nl[0])
h = 0.05; r = 1e-3*np.exp(h*np.arange(225)); v = Pf((2, 1), r)**2*np.sqrt(r)
assert abs(ham(1, r, h)[0][0] + 0.125) < 1e-6
F2 = 2*dblquad(lambda b, a: a*b**6*np.exp(-a - b)/576, 0, 60, 0, lambda a: a)[0]
assert abs(h*h*v @ kern(2.5, h, 225) @ v/F2 - 1) < 1e-6

def increment(a, b, L, eta, m, rng, l, cut=8.0):
    h = pi/(cut*(l + .5))
    r = rng[0]*np.exp(h*np.arange(int(np.log(rng[1]/rng[0])/h) + 1)); N = len(r)
    E0 = -0.5/a[0]**2 - 0.5/b[0]**2
    kets = [(a, b, 1.0)] if a == b else \
        [(a, b, 2**-.5), (b, a, 2**-.5*eta*(-1)**(a[1] + b[1] - L))]
    E = B = 0.0; eig = {}
    for l1 in range(l - L, l + 1):
        for l2 in range(l - L, l + 1):
            if max(l1, l2) != l or (l1 + l2 + a[1] + b[1]) % 2:
                continue
            lb = (l1 + l2 + 1)/2
            S = np.zeros((N, N)); Sr = np.zeros((N, N))
            for u, w, c in kets:
                PP = h*c*np.outer(Pf(u, r), Pf(w, r))
                for k in range(max(l1 - u[1], l2 - w[1]), min(l1 + u[1], l2 + w[1]) + 1):
                    A = ang(l1, l2, u[1], w[1], L, k)
                    if A != 0:
                        ka = k + .5
                        S += A*PP*kern(ka, h, N)
                        Sr += A*PP*np.outer(r, r)*(kern(ka + 1, h, N)/(2*ka + 2)
                                                   - kern(ka - 1, h, N)/(2*ka - 2))
            for q in (l1, l2):
                if q not in eig:
                    eig[q] = ham(q, r, h)
            (e1, U1), (e2, U2) = eig[l1], eig[l2]
            E -= np.sum((U1.T @ S @ U2)**2/(e1[:, None] + e2[None, :] - E0))
            B += np.sum(S*Sr)/(2*m + 2)
    return E, B, lb, E0

states = (("1s2 1S", (1, 0), (1, 0), 0, 1, 0, (0.05, 7.5)),
          ("1s2s 3S", (1, 0), (2, 0), 0, -1, 1, (0.15, 13.0)),
          ("2p2 3Pe", (2, 1), (2, 1), 1, -1, 1, (0.4, 20.0)),
          ("2p3p 1Pe", (2, 1), (3, 1), 1, 1, 2, (0.6, 30.0)),
          ("2p3d 1Do", (2, 1), (3, 2), 2, 1, 2, (0.7, 32.0)))
ls = (20, 28, 36, 46, 58)
for name, a, b, L, eta, m, rng in states:
    p = 2*m + 4; dec = Q(2, a[0]) + Q(2, b[0])
    W, W2 = weight(a, b, L, eta, m)
    Cx = sp.simplify(radint(W, dec)); C = float(Cx)
    res = np.array([increment(a, b, L, eta, m, rng, l) for l in ls])
    E, B, lb = res[:, 0], res[:, 1], res[:, 2]
    assert abs(increment(a, b, L, eta, m, rng, 20, 11.0)[0]/E[0] - 1) < 5e-5
    print("%s: m=%d, E0=%.6f Eh (scaled), C=%s=%.7g Eh" % (name, m, res[0, 3], Cx, C))
    print(" dC/dR = %s * exp(-%s R) Eh/bohr" % (sp.factor(W), dec))
    for i, l in enumerate(ls):
        print(" l=%d lam=%.1f E_l=%.6e Eh, -E_l lam^%d/C=%.5f, E_l/cusp est.=%.5f"
              % (l, lb[i], E[i], p, -E[i]*lb[i]**p/C, E[i]/B[i]))
    even = (a[1] == b[1])
    u, deg, tol = ((20/lb)**2, 3, 1e-3) if even else (20/lb, 4, 3e-3)
    Cf = np.polyfit(u, -E*lb**p, deg)[-1]
    rf = np.polyfit(u, E/B, deg)[-1]
    slope = np.log(E[-2]/E[-1])/np.log(lb[-1]/lb[-2])
    assert abs(slope - p) < 0.2 and abs(Cf/C - 1) < tol and abs(rf - 1) < tol
    print(" exponent(46,58)=%.3f, C extrap.=%.6g Eh, cusp ratio extrap.=%.5f" % (slope, Cf, rf))
    tail = -C/((p - 1)*(lb[0] + .5)**(p - 1))
    assert abs(tail/(-C*zeta(p, lb[0] + 1)) - 1) < 1e-2
    print(" leading tail l>20: %.4e Eh = %.4e cm^-1" % (tail, tail*CM))
    if not even:
        share = float(radint(W2, dec))/C
        assert 0.05 < share < 0.95
        print(" share of the (al,be) term in C = %.4f" % share)
print("verified")
```

It prints:

```
cusp coefficients c_0, c_1, c_2 = [1/2, 1/4, 1/6]
lam^2[P_l-J0] at lam*theta=3, l=20, 40: -0.2378 -0.2375
constants/pi (s, perp, par, b, ab): [3/2, 35/16, 5/8, 21/2, 231/8]
moment limits (S x^0, S x^2, Pe x^0, Pe x^2): [-3/4, -5/8, -35/4, -63/4]
1s2 1S: m=0, E0=-1.000000 Eh (scaled), C=45/256=0.1757812 Eh
 dC/dR = 6*R**5 * exp(-4 R) Eh/bohr
 l=20 lam=20.5 E_l=-9.923627e-07 Eh, -E_l lam^4/C=0.99704, E_l/cusp est.=0.99556
 l=28 lam=28.5 E_l=-2.660253e-07 Eh, -E_l lam^4/C=0.99846, E_l/cusp est.=0.99770
 l=36 lam=36.5 E_l=-9.894416e-08 Eh, -E_l lam^4/C=0.99905, E_l/cusp est.=0.99860
 l=46 lam=46.5 E_l=-3.757557e-08 Eh, -E_l lam^4/C=0.99941, E_l/cusp est.=0.99913
 l=58 lam=58.5 E_l=-1.500328e-08 Eh, -E_l lam^4/C=0.99963, E_l/cusp est.=0.99945
 exponent(46,58)=3.999, C extrap.=0.175779 Eh, cusp ratio extrap.=1.00000
 leading tail l>20: -6.3269e-06 Eh = -1.3886e+00 cm^-1
1s2s 3S: m=1, E0=-0.625000 Eh (scaled), C=175/2916=0.06001372 Eh
 dC/dR = 5*R**9/512 * exp(-3 R) Eh/bohr
 l=20 lam=20.5 E_l=-7.991171e-10 Eh, -E_l lam^6/C=0.98829, E_l/cusp est.=0.98716
 l=28 lam=28.5 E_l=-1.113062e-10 Eh, -E_l lam^6/C=0.99389, E_l/cusp est.=0.99330
 l=36 lam=36.5 E_l=-2.528521e-11 Eh, -E_l lam^6/C=0.99626, E_l/cusp est.=0.99590
 l=46 lam=46.5 E_l=-5.922825e-12 Eh, -E_l lam^6/C=0.99769, E_l/cusp est.=0.99747
 l=58 lam=58.5 E_l=-1.495135e-12 Eh, -E_l lam^6/C=0.99854, E_l/cusp est.=0.99840
 exponent(46,58)=5.996, C extrap.=0.0600137 Eh, cusp ratio extrap.=1.00000
 leading tail l>20: -2.9389e-09 Eh = -6.4501e-04 cm^-1
2p2 3Pe: m=1, E0=-0.250000 Eh (scaled), C=33075/32768=1.009369 Eh
 dC/dR = 35*R**9/12288 * exp(-2 R) Eh/bohr
 l=20 lam=20.5 E_l=-1.365329e-08 Eh, -E_l lam^6/C=1.00395, E_l/cusp est.=0.99201
 l=28 lam=28.5 E_l=-1.887374e-09 Eh, -E_l lam^6/C=1.00202, E_l/cusp est.=0.99586
 l=36 lam=36.5 E_l=-4.273912e-10 Eh, -E_l lam^6/C=1.00123, E_l/cusp est.=0.99747
 l=46 lam=46.5 E_l=-9.992169e-11 Eh, -E_l lam^6/C=1.00075, E_l/cusp est.=0.99844
 l=58 lam=58.5 E_l=-2.519541e-11 Eh, -E_l lam^6/C=1.00048, E_l/cusp est.=0.99901
 exponent(46,58)=6.001, C extrap.=1.00937 Eh, cusp ratio extrap.=1.00000
 leading tail l>20: -4.9429e-08 Eh = -1.0848e-02 cm^-1
2p3p 1Pe: m=2, E0=-0.180556 Eh (scaled), C=551675124/244140625=2.259661 Eh
 dC/dR = 7*R**13/15116544 * exp(-5/3 R) Eh/bohr
 l=20 lam=20.5 E_l=-7.180931e-11 Eh, -E_l lam^8/C=0.99122, E_l/cusp est.=0.98176
 l=28 lam=28.5 E_l=-5.167401e-12 Eh, -E_l lam^8/C=0.99538, E_l/cusp est.=0.99046
 l=36 lam=36.5 E_l=-7.152631e-13 Eh, -E_l lam^8/C=0.99716, E_l/cusp est.=0.99416
 l=46 lam=46.5 E_l=-1.031944e-13 Eh, -E_l lam^8/C=0.99824, E_l/cusp est.=0.99639
 l=58 lam=58.5 E_l=-1.645557e-14 Eh, -E_l lam^8/C=0.99889, E_l/cusp est.=0.99772
 exponent(46,58)=7.997, C extrap.=2.25966 Eh, cusp ratio extrap.=1.00000
 leading tail l>20: -1.7923e-10 Eh = -3.9336e-05 cm^-1
2p3d 1Do: m=2, E0=-0.180556 Eh (scaled), C=5644060884/1220703125=4.623615 Eh
 dC/dR = 7*R**11*(R**2 + 12*R + 432)/75582720 * exp(-5/3 R) Eh/bohr
 l=20 lam=20.0 E_l=-1.834641e-10 Eh, -E_l lam^8/C=1.01580, E_l/cusp est.=0.98632
 l=28 lam=28.0 E_l=-1.233613e-11 Eh, -E_l lam^8/C=1.00800, E_l/cusp est.=0.99300
 l=36 lam=36.0 E_l=-1.646844e-12 Eh, -E_l lam^8/C=1.00483, E_l/cusp est.=0.99576
 l=46 lam=46.0 E_l=-2.313122e-13 Eh, -E_l lam^8/C=1.00295, E_l/cusp est.=0.99740
 l=58 lam=58.0 E_l=-3.617113e-14 Eh, -E_l lam^8/C=1.00185, E_l/cusp est.=0.99836
 exponent(46,58)=8.005, C extrap.=4.62362 Eh, cusp ratio extrap.=1.00000
 leading tail l>20: -4.3412e-10 Eh = -9.5278e-05 cm^-1
 share of the (al,be) term in C = 0.6892
verified
```
